# Carrier Emission from Gaussian-Broadened Traps in a Random SiGe Alloy

## Problem

A deep acceptor in an n-type random SiGe alloy holds one electron when filled. The local arrangement of Si and Ge atoms differs from trap to trap, and so does the energy $E$ needed to lift the electron to the conduction-band edge. Let $E$ be Gaussian with mean $E_0$ and standard deviation $s>0$. A filling pulse fills all traps. From $t=0$ they lie in a depletion region, where they emit independently and capture no electrons. The capture cross-section $\sigma$ is the same for all traps.

(a) Find the emission rate $e(E)$ and the filled fraction $f(t)$ of the ensemble.

(b) Calculate the initial rate $R_0=-f'(0)/f(0)$ and show that it exceeds $e_0=e(E_0)$. Which traps supply the first emission, and what activation energy does $R_0$ show?

(c) Does the ensemble stay faster than a single level at $E_0$? Treat general widths, then the limit $s\ll kT$.

(d) How early must the transient be read to obtain $R_0$?

(e) Evaluate the results for $E_0=0.23$ eV, $s=10$ meV, $T=120$ K and $\sigma=10^{-15}$ cm². Take the density-of-states mass as $1.08\,m_e$ and the velocity mass as $0.26\,m_e$. Estimate the main effects left out for a Ge fraction of 0.25, $10^{15}$ donors per cm³, a built-in potential of 0.7 V and a reverse bias of 2 V, with filling at zero bias.

## Solution

### (a) One trap and the ensemble

Detailed balance fixes the emission rate. In equilibrium a trap is filled with probability $p$, and capture balances emission:

$$\sigma v n(1-p)=e\,p .$$

Here $v$ is the mean thermal speed and $n=N_c\exp[-(E_c-E_F)/kT]$ is the electron density for non-degenerate statistics. With the trap level at $E_c-E$, and with degeneracy and entropy factors absorbed in $\sigma$, $p/(1-p)=\exp[(E_F-E_c+E)/kT]$. Hence

$$e(E)=\sigma v n\,\frac{1-p}{p}=\sigma vN_c\,e^{-E/kT}.$$

Since $v\propto T^{1/2}$ and $N_c\propto T^{3/2}$, a temperature-independent $\sigma$ gives $e(E)=AT^2e^{-E/kT}$. Detailed balance determines this coefficient, which is then used out of equilibrium.

After the pulse, a trap obeys $dp/dt=-e(E)p$ with $p(0)=1$, so $p=\exp[-e(E)t]$. Write

$$E=E_0+sz,\qquad w=\frac{s}{kT},\qquad \tau=e_0t,\qquad y=\frac{e(E)}{e_0}=e^{-wz},$$

where $z$ has the density $\varphi(z)=(2\pi)^{-1/2}e^{-z^2/2}$. Averaging over traps gives

$$f(t)=\langle e^{-\tau y}\rangle=\int_{-\infty}^{\infty}dz\,\varphi(z)\exp\!\left(-e_0t\,e^{-wz}\right).\tag{1}$$

The rates have a lognormal distribution, and $f$ is its Laplace transform. The integral is evaluated numerically; its integrand is smooth and confined by the Gaussian.

Expanding (1) in powers of $t$ does not provide a convergent alternative. Completing the square gives $\langle y^n\rangle=e^{n^2w^2/2}$, so the magnitudes of successive terms have the ratio

$$\frac{\tau\,e^{(2n+1)w^2/2}}{n+1},$$

which grows without bound for every $\tau>0$. The $n$-th moment is dominated by $z\approx-nw$, so this unbounded growth comes from the formal tail at $E<0$. Cutting the Gaussian at $E=0$ makes the series converge, but only after about $\tau e^{E_0/kT}$ terms, which is of no practical use. The first derivative at $t=0$ nevertheless exists, as shown next.

The Gaussian formally includes $E<0$, where there is no bound level. The model therefore needs a negligible weight there, both in the original distribution and in the rate-weighted distribution found below.

### (b) Initial rate

The difference quotient is

$$\frac{1-f}{\tau}=\left\langle\frac{1-e^{-\tau y}}{\tau}\right\rangle .$$

The quantity in brackets lies between 0 and $y$ and tends to $y$ as $\tau\to0$. Because $\langle y\rangle$ is finite, the limit may be taken inside the average. Thus $R_0=e_0\langle y\rangle$. From

$$-\frac{z^2}{2}-wz=-\frac{(z+w)^2}{2}+\frac{w^2}{2}$$

follows

$$\varphi(z)e^{-wz}=e^{w^2/2}\varphi(z+w).\tag{2}$$

Integration over $z$ gives

$$\boxed{R_0=e_0\exp\!\left(\frac{s^2}{2(kT)^2}\right)>e_0}.$$

The inequality does not rest on the Gaussian shape. For any energy distribution with mean $E_0$, non-zero width and a finite mean rate, set $u=-(E-E_0)/kT$. Since $e^u\ge1+u$, with equality only at $u=0$, and $\langle u\rangle=0$, we have $\langle e^u\rangle>1$. A shallow trap gains more rate than an equally displaced deep trap loses.

Equation (2) also identifies the first emitters. Weighted by their rates, the values of $z$ are again Gaussian with unit variance, but centred at $-w$. The corresponding energies have the unchanged width $s$ and the mean

$$E_{\rm first}=E_0-sw=E_0-\frac{s^2}{kT}.$$

For the activation energy, put $\beta=1/kT$ and keep $E_0$, $s$ and $\sigma$ independent of temperature. Then

$$\ln\frac{R_0}{T^2}=\ln A-\beta E_0+\frac{\beta^2s^2}{2},$$

$$-\frac{d}{d\beta}\ln\frac{R_0}{T^2}=E_0-\beta s^2=E_{\rm first}.$$

An Arrhenius plot of initial rates therefore gives the mean energy of the first emitters, not the mean of all traps. Its slope changes with temperature.

### (c) Later times

Define the instantaneous rate $r(t)=-f'(t)/f(t)$. Differentiating (1) and using (2),

$$-f'(t)=e_0e^{w^2/2}\int dz\,\varphi(z+w)\exp(-e_0t\,e^{-wz}).$$

With $u=z+w$, the inner exponential contains $e^{-wz}=e^{w^2}e^{-wu}$. The integral is thus $f$ at a stretched time:

$$-f'(t)=R_0f(e^{w^2}t),\qquad r(t)=R_0\frac{f(e^{w^2}t)}{f(t)}.\tag{3}$$

To find how $r$ changes, let $m_n=\langle e^n\exp(-et)\rangle$, where $e$ outside the exponential's name denotes the trap rate $e(E)$. Then $f=m_0$, $r=m_1/m_0$ and $m_n'=-m_{n+1}$. Therefore

$$r'=-\frac{m_2}{m_0}+\frac{m_1^2}{m_0^2}
=-\left(\langle e^2\rangle_t-\langle e\rangle_t^2\right)<0,$$

where $\langle\cdot\rangle_t$ is the average over traps still filled at time $t$. The rate falls because fast traps are removed first.

To compare with a single level, form

$$H(\tau)=e^\tau f=\langle e^{\tau(1-y)}\rangle .$$

It has these properties:

- $H(0)=1$ and $H'(0)=1-e^{w^2/2}<0$.
- $H''(\tau)=\langle(1-y)^2e^{\tau(1-y)}\rangle>0$ for $\tau>0$.
- $H(\tau)\ge P e^{\tau/2}$, where $P>0$ is the fraction of traps with $y<1/2$. Thus $H$ grows without bound.

So $H$ first falls, passes through one minimum, and returns to 1 once. The ensemble transient lies below $e^{-e_0t}$ before this crossing and above it afterwards. Since $H'/H=1-r/e_0$, the minimum is where $r=e_0$; this happens before the curves cross. The excess rate is a property of early times.

**Narrow distribution.** For $w\ll1$, expand $g=\exp(-\tau e^q)$ about $q=-wz=0$. Its derivatives are

$$\frac{dg}{dq}=-\tau e^qg,\qquad
\frac{d^2g}{dq^2}=(\tau^2e^{2q}-\tau e^q)g.$$

Using $\langle q\rangle=0$ and $\langle q^2\rangle=w^2$, at fixed $\tau$,

$$f\simeq e^{-\tau}\left[1+\frac{w^2}{2}(\tau^2-\tau)\right],
\qquad
\frac{r}{e_0}\simeq1+w^2\left(\frac12-\tau\right).$$

The second result is $-d\ln f/d\tau$ to order $w^2$. In this limit the rates agree at $\tau=1/2$ and the transients cross at $\tau=1$. The $1/e$ time consequently has no correction of order $w^2$, although the initial rate does. The expansion fails at long times, when $w^2\tau^2$ is no longer small.

### (d) Reading the initial slope

A measurement over a finite interval gives the secant rate $(1-f)/t$. For $x\ge0$,

$$x-\frac{x^2}{2}\le1-e^{-x}\le x.$$

Set $x=\tau y$, average, and divide by $\tau\langle y\rangle$. The deficit of the secant rate, relative to $R_0$, satisfies

$$0\le1-\frac{(1-f)/t}{R_0}\le\frac{\tau\langle y^2\rangle}{2\langle y\rangle}
=\frac{e_0t}{2}e^{3w^2/2},$$

because $\langle y^2\rangle=e^{2w^2}$ and $\langle y\rangle=e^{w^2/2}$. A time that guarantees a chosen accuracy thus shrinks rapidly as the distribution broadens.

### (e) Numerical example

The band density and thermal speed are

$$N_c=2\left(\frac{1.08\,m_ekT}{2\pi\hbar^2}\right)^{3/2}=7.125\times10^{18}\ {\rm cm^{-3}},$$

$$v=\sqrt{\frac{8kT}{\pi(0.26\,m_e)}}=1.335\times10^7\ {\rm cm/s}.$$

With $kT=10.341$ meV,

$$e_0=(10^{-15})(1.335\times10^7)(7.125\times10^{18})e^{-230/10.341}\ {\rm s^{-1}}
=20.8\ {\rm s^{-1}}.$$

The width parameter is $w=10/10.341=0.967$, so

$$\frac{R_0}{e_0}=e^{0.9352/2}=1.596,\qquad R_0=33.2\ {\rm s^{-1}}.$$

The initial slope computed directly from the energy integral gives the same rate. The first emitters have mean depth $230-10^2/10.341=220.3$ meV. This is 22 standard deviations above zero, so the unphysical tail is negligible.

| $t$ (ms) | $f(t)$ | $e^{-e_0t}$ | $r(t)$ (s⁻¹) |
|---:|---:|---:|---:|
| 1 | 0.968 | 0.979 | 31.7 |
| 10 | 0.757 | 0.812 | 24.1 |
| 50 | 0.370 | 0.353 | 14.1 |
| 200 | 0.089 | 0.016 | 6.9 |

The instantaneous rate has fallen to $e_0$ at 17.4 ms, and the transients cross at 42.3 ms. In units of $1/e_0=48.0$ ms these times are 0.36 and 0.88, compared with 0.5 and 1 in the narrow limit. The $1/e$ time is 50.4 ms, only 5% longer than for the single level: it barely reveals a spread that raises the initial rate by 60%.

For a secant error of at most 10%, the bound in (d) gives $t=0.2e^{-3w^2/2}/e_0=2.36$ ms; the actual deficit there is 8.7%. If recording begins after a dead time of 1 ms, the first instantaneous rate is 31.7 s⁻¹, about 5% below $R_0$.

### Relation to a real alloy

The depth and temperature are in the rough regime of the platinum acceptor in silicon. The cross-section and spread are round model values, not fitted to platinum. The ratio $R_0/e_0$ is exponentially sensitive to the spread: a shift of 35 meV per Ge atom on four sites would give $s=30$ meV and $w=2.9$, with ratios of 148 or 9.8 depending on the sign of the shift, against 73 for a Gaussian of that width. The Gaussian form is then no guide, and separate levels must be summed. Keeping the silicon-like depth and masses at a Ge fraction of 0.25 is a simplification, so the absolute rates are illustrative. At fixed $T$, a common change of $\sigma$ rescales both $e_0$ and $R_0$ and leaves their ratio unchanged.

**Discrete neighbours.** A Gaussian represents many small, independent shifts. Suppose instead that the energy depends on the number of Ge atoms on $N$ equivalent sites, each occupied with probability 0.25. Keep the mean and $s$ fixed, so each Ge atom shifts the depth by $s/\sqrt{0.1875N}$. Averaging the rates over the binomial distribution gives:

| Sites | Ge lowers depth | Ge raises depth |
|---:|---:|---:|
| 4 | 1.72 | 1.46 |
| 16 | 1.66 | 1.53 |

The entries are initial rates divided by $e_0$. At this Ge fraction the binomial has its longer tail towards many Ge neighbours. The ratio is larger when that tail lies at small depths.

**Variable prefactor.** The result is sensitive to the assumption of a common cross-section, by an amount set by the assumed spread of $\sigma$: for a fully correlated spread of 0.1 in $\ln\sigma$ the ratios are 1.77 and 1.46, comparable with the four-site values above. Let $\ln\sigma$ have a standard deviation of 0.3, fully correlated with energy. The logarithm of the rate is still Gaussian, with width $w+0.3$ if shallow traps have the larger prefactor and $|w-0.3|$ if deep traps do. The ratios $e^{(w\pm0.3)^2/2}$ are 2.23 and 1.25. Complete compensation, with a prefactor width equal to $w$, would remove the excess, but only at one temperature, since $w\propto1/T$.

**Electric field.** Take a one-sided junction with uniform doping, so that the depletion region lies almost entirely in the n-type material. The depletion width is $W=\sqrt{2\epsilon V/(qN_D)}=1.96$ µm for $V=2.7$ V and relative permittivity 12.8. The peak field $qN_DW/\epsilon$ is 0.028 MV/cm, well below a rough silicon breakdown field of 0.3 MV/cm. Emission leaves this acceptor neutral, so there is no Coulomb barrier to lower, but the field lets electrons tunnel out below the band edge.

To estimate this, take emission proportional to the thermally weighted local density of states, the diagonal element of $e^{-\beta H}$. As a path integral, it contains closed paths of imaginary duration $\theta=\hbar/kT$. For potential energy $-qFx$, the stationary path is $x=(qF/2m)\eta(\theta-\eta)$, with $0\le\eta\le\theta$. Its action is

$$S=\int_0^\theta\!\left(\frac{m\dot x^2}{2}-qFx\right)d\eta
=\frac{q^2F^2\theta^3}{24m}-\frac{q^2F^2\theta^3}{12m}
=-\frac{q^2F^2\theta^3}{24m}.$$

Fluctuations about this path do not depend on $F$, because the potential is linear. The enhancement is therefore

$$e^{-S/\hbar}=\exp\!\left[\frac{(\hbar qF)^2}{24m(kT)^3}\right].$$

For the transverse mass $m=0.19\,m_e$ it is 1.12 at the peak field; averaging over the six valleys for a field along $\langle100\rangle$ gives 1.09. Traps at the peak field are not filled at zero bias. After a long filling pulse the emitting traps lie between about 0.56 and 1.5 µm (see below), where the factor for the transverse mass falls from 1.06 to 1.01, with a signal-weighted mean of 1.02. Within this estimate it does not depend on $E$, so at a given field it multiplies $e_0$ and $R_0$ equally. The estimate omits the coupling to the lattice, which changes the exponent to $q^2F^2(\theta/2+\tau_1)^3/(3m\hbar)$ with a defect-specific time $\tau_1$ of either sign. Here $\theta/2=3.2\times10^{-14}$ s, and an assumed $\tau_1$ of $1$ to $3\times10^{-14}$ s would raise the weighted mean to between 1.05 and 1.19 for the transverse mass, or between 1.04 and 1.14 averaged over the six valleys.

**Capacitance signal.** Near the depletion edge some traps remain below the Fermi level and stay filled. The parabolic band bending gives this region the width

$$\lambda(E)=\sqrt{\frac{2\epsilon[E-(E_c-E_F)]}{q^2N_D}},$$

or 0.44 µm at $E_0$, with $E_c-E_F=92$ meV. A charge at depth $x$ contributes to the potential in proportion to $x$. The signal weight is therefore proportional to $(W_r-\lambda)^2-(W_p-\lambda)^2$, where $W_r=1.96$ µm and $W_p=1.00$ µm are the widths under reverse bias and during the pulse. Shallow traps have smaller $\lambda$ and count slightly more, which raises the ratio from 1.596 to 1.62 if the edge is treated as a sharp step. This assumes a pulse long compared with $1/e_0\approx50$ ms, so that traps at the inner edge reach equilibrium. A pulse of 1 ms moves that edge from 0.56 to about 0.63 µm, one of 10 µs to about 0.74 µm, and the ratio becomes 1.64. The larger edge effect comes from the free-carrier tail: traps near $W_r-\lambda$ still capture electrons and relax at the faster rate $e+\sigma v n(x)$. With $n(x)$ from Poisson's equation and a flat quasi-Fermi level, the instantaneous rate of the signal rises from $1.52\,e_0$ to about $1.66\,e_0$ at 1 ms and from $1.59\,e_0$ to about $1.85\,e_0$ at 0.1 ms. A single level with no spread shows $1.10\,e_0$ and $1.18\,e_0$ at these times. These figures are for a long pulse and take $\sigma$ as the true capture cross-section. At fixed emission rate, a capture cross-section ten times smaller or larger changes 1.85 to 1.89 or 1.82. Reading a diode transient earlier therefore does not converge to $R_0$ unless the edge region is excluded, for example by subtracting transients for two pulse heights. With pulses of 1 ms or shorter the difference starts within 0.3% of $R_0$, field effects apart; with pulses long enough for equilibrium filling the $\lambda(E)$ weighting remains and it starts near $1.63\,e_0$.

The capacitance varies as $\sqrt{N_D-N_Tf}$ if the traps, of density $N_T$, are uniform and initially filled throughout the depletion region, which neglects both $\lambda$ and the unfilled part within $W_p$. For $N_T/N_D=0.01$ this nonlinearity raises the apparent initial rate by 0.25%. Donor freeze-out is small: 98% of donors with an assumed depth of 45 meV are ionized in the neutral region. The trap filling time there is 77 ns if the degeneracy and entropy factors absorbed in $\sigma$ are unity; it scales inversely with the true capture cross-section. With a rough gap of 1.0 eV and a hole cross-section ten times larger, hole emission is slower than electron emission by a factor of order $10^{22}$, taking equal band densities and thermal speeds for holes and electrons; a gap of 1.06 eV would make it $10^{24}$.

**Temperature.** A single level at $E_0$ would emit at 33.2 s⁻¹ if the sample were 2.36 K warmer. One initial rate therefore cannot establish the width. The fall of $r(t)$ at constant temperature carries the further information, provided that other sources of non-exponential emission are excluded. The numerical output below gives the remaining values.

## Computed values

```
mean depth E0 = 0.230 eV, spread s = 10.0 meV
T = 120 K, kT = 10.341 meV, Ge fraction = 0.25
capture cross-section = 1.0e-15 cm2
masses: density 1.08, velocity 0.26 m_e
thermal speed = 1.335e+07 cm/s
band density Nc = 7.125e+18 cm^-3
w = s/kT = 0.9670, w^2 = 0.9352
rate at mean energy e0 = 20.825 1/s, 1/e0 = 48.02 ms
initial rate R0 (formula) = 33.240 1/s
initial rate (integral) = 33.240 1/s
ratio R0/e0 = 1.5961
rate-weighted mean depth = 220.33 meV
rate-weighted width = 10.00 meV
apparent activation energy = 220.33 meV
rate-weighted mean over s = 22.0
t (ms), f(t), exp(-e0 t), instantaneous rate (1/s)
    1  0.96808  0.97939  31.698
    5  0.86074  0.90111  27.430
   10  0.75720  0.81200  24.066
   20  0.60881  0.65934  19.940
   50  0.37014  0.35301  14.139
  100  0.20439  0.12461  10.173
  200  0.08906  0.01553  6.945
  500  0.01931  0.00003  3.922
instantaneous rate equals e0 at 17.36 ms
f crosses exp(-e0 t) at 42.34 ms
f falls to 1/e at 50.43 ms
time for secant bound of 10 percent = 2.36 ms
actual secant deficit there = 8.67 %
4 sites, Ge lowers depth: initial rate/e0 = 1.7185
4 sites, Ge raises depth: initial rate/e0 = 1.4626
16 sites, Ge lowers depth: initial rate/e0 = 1.6631
16 sites, Ge raises depth: initial rate/e0 = 1.5271
ln-prefactor spread = 0.3, fully correlated
  larger prefactor for shallow traps: ratio = 2.2316
  larger prefactor for deep traps: ratio = 1.2492
donors = 1.0e+15 cm^-3, donor depth = 45 meV
built-in = 0.7 V, reverse bias = 2.0 V
relative permittivity = 12.825
ionized donors in neutral region = 97.91 %
depletion widths: reverse 1.956 um, pulse 0.996 um
Fermi level depth = 92.0 meV, edge region = 0.442 um
initial rate/e0 with edge weighting = 1.6205
peak field = 0.0276 MV/cm, tunnel mass = 0.19 m_e
field enhancement at peak field = 1.1220
trap/donor ratio = 0.01, nonlinearity factor = 1.00250
rough gap = 1.0 eV, hole/electron cross-section = 10
hole/electron emission ratio = 2.1e-22
trap filling time = 76.5 ns
temperature error imitating R0/e0 = 2.36 K
```
